# The transmission prefactor of a thick oxide barrier with unequal masses: a program that tests the result

```python
"""Result under test: for a thick symmetric rectangular barrier
    T ~ C exp(-2 kappa d),  C = 16 a^2 b^2/(a^2+b^2)^2 <= 4, equality at a = b,
with a = k/m_el (electrode), b = kappa/m_ox (oxide), d = thickness.
At any thickness, with q = exp(-2 kappa d):
    T/q = C/(1-(2-C)q+q^2), at most 4/(1+q)^2 for fixed kappa and d.
Independent road: a Hermitian lattice Schroedinger equation with the mass on
the bonds; no interface condition or transmission formula is put into it.
Internal units: Hartree atomic units. kin = E minus electrode band bottom,
phi = barrier top minus E.
"""
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.special import digamma

EV = 1.0 / sc.physical_constants["Hartree energy in eV"][0]
NM = 1e-9 / sc.physical_constants["Bohr radius"][0]


def lattice(kin, barrier, d, m_el, m_ox, n, kin_right=None):
    """Return T, |psi(0)|^2/|incident|^2 and |psi(d)|^2/|psi(0)|^2."""
    kin = np.atleast_1d(np.asarray(kin, float))
    kin_right = kin if kin_right is None else np.atleast_1d(kin_right)
    h = d / n
    x = np.linspace(0.0, d, n + 1)[:, None]
    w = barrier(x) + np.zeros((n + 1, kin.size))   # V(x) - E on the nodes
    w[0] = 0.5 * (w[0] - kin)                      # node shared by two media
    w[-1] = 0.5 * (w[-1] - kin_right)
    kh_left = 2 * np.arcsin(h * np.sqrt(m_el * kin / 2))
    kh_right = 2 * np.arcsin(h * np.sqrt(m_el * kin_right / 2))
    psi = np.ones(kin.size, complex)
    psi_next = np.exp(1j * kh_right)
    for i in range(n, -1, -1):
        m_plus = m_el if i == n else m_ox
        m_minus = m_el if i == 0 else m_ox
        slope = (psi_next - psi) / m_plus - 2 * h * h * w[i] * psi
        psi_next, psi = psi, psi - m_minus * slope
    psi0, psi_before = psi_next, psi
    incident = (psi_before - psi0 * np.exp(1j * kh_left)) / (-2j * np.sin(kh_left))
    trans = np.sin(kh_right) / np.sin(kh_left) / abs(incident) ** 2
    return np.array([trans, abs(psi0 / incident) ** 2, 1 / abs(psi0) ** 2])


def solve(kin, barrier, d, m_el, m_ox, kin_right=None, n=800):
    """Mesh extrapolation: the lattice error is even in the spacing."""
    coarse = lattice(kin, barrier, d, m_el, m_ox, n, kin_right)
    fine = lattice(kin, barrier, d, m_el, m_ox, 2 * n, kin_right)
    return fine * (fine / coarse) ** (1 / 3)


def flat(phi):
    return lambda x: phi + 0 * x


def decay(phi, m_ox):
    return np.sqrt(2 * m_ox * phi)


def thick_prefactor(kin, phi, m_el, m_ox):
    a2, b2 = 2 * kin / m_el, 2 * phi / m_ox
    return 16 * a2 * b2 / (a2 + b2) ** 2


def lattice_prefactor(kin, phi, d, m_el, m_ox):
    return solve(kin, flat(phi), d, m_el, m_ox)[0] * np.exp(2 * decay(phi, m_ox) * d)


def peak(x, y):
    spline = CubicSpline(x, y)
    roots = spline.derivative().roots(extrapolate=False)
    best = roots[np.argmax(spline(roots))]
    return best, float(spline(best))


# Rough parameters of an aluminium/SiO2/aluminium capacitor
fermi, phi_f, m_el, m_ox, d = 12.0 * EV, 3.2 * EV, 1.0, 0.4, 2.0 * NM
v0 = fermi + phi_f
kappa_f = decay(phi_f, m_ox)
q_f = np.exp(-2 * kappa_f * d)

# Thick-barrier prefactor and its entry and exit factors
energies = np.array([2.0, 5.0, 9.0, 12.0, 14.0]) * EV
phis = v0 - energies
t_e, entry, through = solve(energies, flat(phis), d, m_el, m_ox)
q_e = np.exp(-2 * decay(phis, m_ox) * d)
c_e = thick_prefactor(energies, phis, m_el, m_ox)
a2, b2 = 2 * energies / m_el, 2 * phis / m_ox
assert np.allclose(t_e / q_e, c_e, rtol=1e-5)
assert np.allclose(entry, 4 * a2 / (a2 + b2), rtol=1e-5)
assert np.allclose(through / q_e, 4 * b2 / (a2 + b2), rtol=1e-5)

# Complete prefactor of thin barriers, where the thick limit fails
for thin in (0.05 * NM, 0.1 * NM, 0.2 * NM):
    qt = np.exp(-2 * decay(phis, m_ox) * thin)
    found = lattice_prefactor(energies, phis, thin, m_el, m_ox)
    assert np.allclose(found, c_e / (1 - (2 - c_e) * qt + qt**2), rtol=1e-5)
    assert np.max(abs(found / c_e - 1)) > 0.01

# Peak on the energy axis for three mass pairs
for me_test, mo_test in ((1.0, 0.4), (1.0, 1.0), (0.3, 0.9)):
    grid = np.linspace(0.05, 0.95, 181) * v0
    pref = lattice_prefactor(grid, v0 - grid, d, me_test, mo_test)
    where, height = peak(grid, pref)
    assert abs(where / v0 - me_test / (me_test + mo_test)) < 1e-3
    assert abs(height - 4) < 1e-4
    if (me_test, mo_test) == (m_el, m_ox):
        e_peak, c_peak = where, height
        t_grid = solve(grid, flat(v0 - grid), d, m_el, m_ox)[0]
        assert np.all(np.diff(t_grid) > 0)       # T itself has no peak here

# Peak at fixed oxide and fixed small thickness, electrode velocity varied
d_thin = 0.1 * NM
log_kin = np.linspace(np.log(1 * EV), np.log(60 * EV), 161)
thin_pref = lattice_prefactor(np.exp(log_kin), phi_f, d_thin, m_el, m_ox)
log_best, thin_height = peak(log_kin, thin_pref)
q_thin = np.exp(-2 * kappa_f * d_thin)
ratio_best = np.sqrt(np.exp(log_best) / m_el) / np.sqrt(phi_f / m_ox)
assert abs(ratio_best - 1) < 1e-3
assert abs(thin_height - 4 / (1 + q_thin) ** 2) < 1e-4

# Example at the matched energy, at the Fermi level, and where k = kappa
e_match = v0 * m_el / (m_el + m_ox)
e_equal_k = v0 * m_ox / (m_el + m_ox)
t_match = solve(e_match, flat(v0 - e_match), d, m_el, m_ox)[0][0]
t_f, entry_f, through_f = solve(fermi, flat(phi_f), d, m_el, m_ox)[:, 0]
c_f = t_f / q_f
c_equal_k = lattice_prefactor(e_equal_k, v0 - e_equal_k, d, m_el, m_ox)[0]
assert c_equal_k < 3
t_coarse = lattice(fermi, flat(phi_f), d, m_el, m_ox, 800)[0][0]
t_fine = lattice(fermi, flat(phi_f), d, m_el, m_ox, 1600)[0][0]
t_f_check = solve(fermi, flat(phi_f), d, m_el, m_ox, n=1600)[0][0]
assert abs(t_f_check / t_f - 1) < 1e-6

# Silicon-like electrode: slow electrons, strong mismatch
kin_si, phi_si, m_si = 0.1 * EV, 3.0 * EV, 0.92
c_si = lattice_prefactor(kin_si, phi_si, d, m_si, m_ox)[0]
assert abs(c_si / thick_prefactor(kin_si, phi_si, m_si, m_ox) - 1) < 1e-5

# Neglected effects, one at a time, at the Fermi level
bias = 1.0 * EV
t_bias = solve(fermi, lambda x: phi_f - bias * x / d, d, m_el, m_ox,
               kin_right=fermi + bias)[0][0]
action = quad(lambda x: 2 * decay(phi_f - bias * x / d, m_ox), 0, d)[0]
c_bias = t_bias * np.exp(action)
field = (bias / EV) / (d / NM * 1e-7) / 1e6
breakdown_rough = 10.0

eps_optical = 2.15


def image_barrier(x):
    s = np.clip(x / d, 1e-6, 1 - 1e-6)
    image = (digamma(s) + digamma(1 - s) + 2 * np.euler_gamma) / (4 * eps_optical * d)
    return np.maximum(phi_f + image, -fermi)     # stop at the band bottom


t_image_coarse = lattice(fermi, image_barrier, d, m_el, m_ox, 2000)[0][0]
t_image = lattice(fermi, image_barrier, d, m_el, m_ox, 4000)[0][0]
assert abs(t_image / t_image_coarse - 1) < 0.01
image_mid = (phi_f - image_barrier(np.array([d / 2]))[0]) / EV

gap = 9.0 * EV


def two_band_mass(phi):
    return m_ox * (1 - phi / gap)


t_two = solve(fermi, flat(phi_f), d, m_el, two_band_mass(phi_f))[0][0]
c_two = t_two * np.exp(2 * decay(phi_f, two_band_mass(phi_f)) * d)
grid2 = np.linspace(9.0, 14.5, 181) * EV
pref2 = lattice_prefactor(grid2, v0 - grid2, d, m_el, two_band_mass(v0 - grid2))
e_two, c_two_peak = peak(grid2, pref2)
e_two_rule = brentq(lambda e: e / m_el - (v0 - e) / two_band_mass(v0 - e),
                    9 * EV, 14.5 * EV)
assert abs(e_two - e_two_rule) < 1e-3 * EV and abs(c_two_peak - 4) < 1e-4

t_heavy = solve(fermi, flat(phi_f), d, m_el, 0.5)[0][0]
t_thinner = solve(fermi, flat(phi_f), d - 0.2 * NM, m_el, m_ox)[0][0]

k_par2 = kappa_f / d                             # expected 1/e width in k_parallel^2
e_par = k_par2 / (2 * m_el)
t_oblique = solve(fermi - e_par, flat(phi_f + k_par2 / (2 * m_ox)), d, m_el, m_ox)[0][0]
assert abs(t_oblique / t_f * np.e - 1) < 0.05

kt = sc.k * 300 / sc.e * EV
offset = np.linspace(-0.6, 0.6, 241) * EV
weight = 1 / np.cosh(offset / (2 * kt)) ** 2
t_spread = solve(fermi + offset, flat(phi_f - offset), d, m_el, m_ox)[0]
thermal = np.sum(weight * t_spread) / np.sum(weight) / t_f

print("INPUT, rough Al/SiO2/Al-like values")
print(f"Fermi energy above band bottom: {fermi/EV:.1f} eV")
print(f"barrier above Fermi level: {phi_f/EV:.1f} eV; V0 = {v0/EV:.1f} eV")
print(f"masses: electrode {m_el:.2f}, oxide {m_ox:.2f} electron masses")
print(f"oxide thickness: {d/NM:.1f} nm")
print("PREFACTOR T exp(2 kappa d) against energy")
for e, t, qq, c in zip(energies, t_e, q_e, c_e):
    print(f"E = {e/EV:4.1f} eV: lattice {t/qq:.4f}, formula {c:.4f}")
print("MATCHED POINT")
print(f"matched energy, rule: {e_match/EV:.3f} eV; lattice peak: {e_peak/EV:.3f} eV")
print(f"lattice peak height: {c_peak:.5f}")
print(f"matched energy minus Fermi energy: {(e_match-fermi)/EV:.3f} eV")
print(f"T at matched energy: {t_match:.3e}")
print(f"energy where k = kappa: {e_equal_k/EV:.3f} eV; prefactor {c_equal_k:.3f}")
print("FERMI LEVEL")
print(f"k = {np.sqrt(2*m_el*fermi)*NM:.3f} 1/nm; kappa = {kappa_f*NM:.3f} 1/nm")
print(f"k/m_el = {np.sqrt(2*fermi/m_el):.4f} a.u.; "
      f"kappa/m_ox = {np.sqrt(2*phi_f/m_ox):.4f} a.u.")
print(f"2 kappa d = {2*kappa_f*d:.3f}; exp(-2 kappa d) = {q_f:.3e}")
print(f"entry factor {entry_f:.4f}; exit factor {through_f/q_f:.4f}")
print(f"prefactor {c_f:.4f}; T = {t_f:.3e}")
print(f"relative mesh shift, 800 to 1600 cells: {t_fine/t_coarse-1:.1e}")
print(f"relative shift of extrapolated T on doubling: {t_f_check/t_f-1:.1e}")
print("THIN BARRIER, fixed oxide, electrode velocity varied")
print(f"thickness {d_thin/NM:.1f} nm; exp(-2 kappa d) = {q_thin:.4f}")
print(f"peak at velocity ratio {ratio_best:.4f}; height {thin_height:.4f}")
print(f"bound 4/(1+q)^2 = {4/(1+q_thin)**2:.4f}")
print("SILICON-LIKE ELECTRODE, rough values")
print(f"E = {kin_si/EV:.1f} eV, phi = {phi_si/EV:.1f} eV, mass {m_si:.2f}")
print(f"prefactor {c_si:.4f}; four divided by it {4/c_si:.1f}")
print("NEGLECTED EFFECTS at the Fermi level, T relative to the flat model")
print(f"bias {bias/EV:.1f} V: factor {t_bias/t_f:.2f}; prefactor {c_bias:.3f}")
print(f"field {field:.1f} MV/cm; rough breakdown field {breakdown_rough:.0f} MV/cm")
print(f"image force (eps {eps_optical:.2f}): factor {t_image/t_f:.2f}; "
      f"mid-oxide lowering {image_mid:.3f} eV")
print(f"image-force mesh shift, 2000 to 4000 cells: {t_image/t_image_coarse-1:.1e}")
print(f"two-band oxide (gap {gap/EV:.0f} eV): factor {t_two/t_f:.1f}; "
      f"prefactor {c_two:.4f}")
print(f"two-band matched energy {e_two/EV:.3f} eV; height {c_two_peak:.4f}")
print(f"oxide mass 0.50 instead of {m_ox:.2f}: factor {t_heavy/t_f:.4f}")
print(f"oxide thinner by 0.2 nm: factor {t_thinner/t_f:.2f}")
print(f"oblique, transverse energy {e_par/EV:.3f} eV: factor {t_oblique/t_f:.3f}")
print(f"thermal average at 300 K: factor {thermal:.4f}")
print("all assertions hold")
```

Output:

```
INPUT, rough Al/SiO2/Al-like values
Fermi energy above band bottom: 12.0 eV
barrier above Fermi level: 3.2 eV; V0 = 15.2 eV
masses: electrode 1.00, oxide 0.40 electron masses
oxide thickness: 2.0 nm
PREFACTOR T exp(2 kappa d) against energy
E =  2.0 eV: lattice 0.8620, formula 0.8620
E =  5.0 eV: lattice 2.1930, formula 2.1930
E =  9.0 eV: lattice 3.7185, formula 3.7185
E = 12.0 eV: lattice 3.8400, formula 3.8400
E = 14.0 eV: lattice 2.3253, formula 2.3253
MATCHED POINT
matched energy, rule: 10.857 eV; lattice peak: 10.857 eV
lattice peak height: 4.00000
matched energy minus Fermi energy: -1.143 eV
T at matched energy: 7.447e-12
energy where k = kappa: 4.343 eV; prefactor 1.902
FERMI LEVEL
k = 17.747 1/nm; kappa = 5.796 1/nm
k/m_el = 0.9391 a.u.; kappa/m_ox = 0.7668 a.u.
2 kappa d = 23.185; exp(-2 kappa d) = 8.530e-11
entry factor 2.4000; exit factor 1.6000
prefactor 3.8400; T = 3.276e-10
relative mesh shift, 800 to 1600 cells: -2.3e-04
relative shift of extrapolated T on doubling: -1.2e-08
THIN BARRIER, fixed oxide, electrode velocity varied
thickness 0.1 nm; exp(-2 kappa d) = 0.3137
peak at velocity ratio 1.0000; height 2.3177
bound 4/(1+q)^2 = 2.3177
SILICON-LIKE ELECTRODE, rough values
E = 0.1 eV, phi = 3.0 eV, mass 0.92
prefactor 0.2253; four divided by it 17.8
NEGLECTED EFFECTS at the Fermi level, T relative to the flat model
bias 1.0 V: factor 6.37; prefactor 3.591
field 5.0 MV/cm; rough breakdown field 10 MV/cm
image force (eps 2.15): factor 18.76; mid-oxide lowering 0.232 eV
image-force mesh shift, 2000 to 4000 cells: -1.4e-04
two-band oxide (gap 9 eV): factor 100.8; prefactor 3.9989
two-band matched energy 12.059 eV; height 4.0000
oxide mass 0.50 instead of 0.40: factor 0.0612
oxide thinner by 0.2 nm: factor 10.16
oblique, transverse energy 0.110 eV: factor 0.382
thermal average at 300 K: factor 1.0145
all assertions hold
```
